# Relaxing a Lattice Coulomb Glass and Reading Its Soft Gap

A low-temperature hopping calculation for a sheet of charge traps needs the density of trap levels within a few meV of the Fermi level. The practical decision is whether to insert the flat density set by the disorder or a density depleted by Coulomb repulsion. In the example below the flat choice is 10 levels per eV per site, while relaxed configurations give roughly 0.7 to 1.1 within 2 meV of the Fermi level. The depleted value depends on how the electrons are relaxed, how samples are combined, and how large the lattice is. Each of these has a simple treatment that fails in an instructive way.

## The model

Take $N=L^2$ traps on a square lattice of spacing $a$, half of them filled. Trap $i$ has occupation $n_i=0$ or $1$ and a random energy $\phi_i$, uniform between $-W/2$ and $W/2$. A background charge of half an electron per trap, opposite in sign, makes the sheet neutral:

$$H=\sum_i\phi_i n_i+\frac12\sum_{i\ne j}V_{ij}\left(n_i-\tfrac12\right)\left(n_j-\tfrac12\right),\qquad V_{ij}=\frac{Ua}{r_{ij}},\qquad U=\frac{e^2}{4\pi\epsilon_0\kappa a}.$$

Opposite edges of the lattice are joined, and $r_{ij}$ is the shortest distance on the resulting torus. Tunnelling, double occupancy and temperature are left out at first.

The example uses $\kappa=30$, $a=2$ nm and $W=100$ meV, which give $U=24.0$ meV. Without interaction the density of levels per site is $g_0=1/W=10$ per eV.

## First failure: ordering the levels is not enough

Since $V_{ii}=0$, $H$ is linear in each $n_i$. The energy to add an electron at $i$, with all others fixed, is the coefficient of $n_i$. The pair $(i,j)$ occurs twice in the double sum, which cancels the factor $\frac12$:

$$\varepsilon_i=\phi_i+\sum_j V_{ij}\left(n_j-\tfrac12\right).$$

A natural scheme moves electrons from high to low $\varepsilon$ until every filled level lies below every empty one. It stops too early. For a transfer from filled $i$ to empty $j$ the changes are $\delta n_i=-1$ and $\delta n_j=+1$. As $H$ is quadratic,

$$\Delta_{ij}=\sum_k\varepsilon_k\,\delta n_k+\frac12\sum_{k,l}V_{kl}\,\delta n_k\,\delta n_l
=\varepsilon_j-\varepsilon_i+\frac12(-V_{ij}-V_{ji}),$$

$$\Delta_{ij}=\varepsilon_j-\varepsilon_i-V_{ij}.$$

The last term is needed because $\varepsilon_j$ was computed with the electron still at $i$, so it contains a repulsion of the moving electron from itself. Suppose the sites are neighbours and $\varepsilon_j-\varepsilon_i=10$ meV. The levels are correctly ordered, yet the transfer changes the energy by $10-24=-14$ meV and should take place.

On a $6\times6$ lattice this formula was tested against differences of the full $H$ for all $18\times18$ transfers, from a random and from a relaxed configuration. The largest discrepancy was $2.6\times10^{-13}$ meV.

## The relaxation

The corrected scheme is as follows.

1. Fill a random half of the sites and compute all $\varepsilon_i$.
2. Visit the sites in random order. For a filled site $i$, find the empty $j$ with the smallest $\varepsilon_j-V_{ij}$. For an empty site $i$, find the filled $j$ with the largest $\varepsilon_j+V_{ij}$. Either choice gives the cheapest transfer that involves $i$.
3. If its cost is negative, make the transfer. With the electron going from $s$ to $t$, update every level by $\varepsilon_k\to\varepsilon_k+V_{kt}-V_{ks}$.
4. Stop when a complete sweep makes no transfer.

The update can be checked on the reverse move. After the transfer, $\varepsilon_s'=\varepsilon_s+V_{st}$ and $\varepsilon_t'=\varepsilon_t-V_{st}$, so going back costs

$$\varepsilon_s'-\varepsilon_t'-V_{st}=\varepsilon_s-\varepsilon_t+V_{st}=-\Delta_{st},$$

as energy conservation requires.

Every transfer lowers $H$, so no configuration recurs. There are finitely many configurations, and the process must end. During the last sweep nothing changes, so all filled-empty pairs have been examined in the same state. One visit takes a number of operations proportional to $N$, and one sweep a number proportional to $N^2$. For $L=32$ the mean number of transfers was 525, about one for every two sites.

In floating-point arithmetic a transfer is accepted when its cost is below $-10^{-9}$ meV, which keeps rounding errors from causing cycles. All costs were then recomputed from the final occupations. The smallest in any sample was $3\times10^{-4}$ meV, still positive.

The result is a local minimum. Twelve random starts with the same disorder at $L=16$ ended at four different energies, spread over 3.4 meV in total. At least three of these energies therefore lie above the ground state. The ground state at fixed electron number must also be stable against single transfers, so the bounds derived next hold for it too. Its density of levels was not computed.

## What stability implies

In the final state, $\Delta_{ij}>0$ means

$$\varepsilon_j-\varepsilon_i>\frac{Ua}{r_{ij}}\qquad(i\text{ filled},\ j\text{ empty}).$$

Let $\mu$ be the midpoint between the highest filled and the lowest empty level. If both sites lie within $w$ of $\mu$, the left side is at most $2w$, and hence

$$r_{ij}>\frac{Ua}{2w}.$$

For $w=3$ meV the distance must exceed $24.0\times2/6=8.0$ nm. The closest such pair in 60 samples with $L=32$ was 8.9 nm apart. Levels near $\mu$ must be sparse wherever filled and empty sites are mixed in space.

This alone does not fix the density, because it puts no limit on how closely two filled sites may lie. A density law needs a mean-field assumption. Measure $\varepsilon$ from $\mu$, let $g(\varepsilon)$ be the density per site, and take it as symmetric. An empty site at $\varepsilon>0$ is incompatible with a filled site at $-\varepsilon'$ inside the radius $r=Ua/(\varepsilon+\varepsilon')$. If sites are placed independently with areal density $g/a^2$, the expected number of incompatible partners is

$$M(\varepsilon)=\int_0^\infty\frac{g(\varepsilon')}{a^2}\,\pi r^2\,d\varepsilon'
=\pi U^2\int_0^\infty\frac{g(\varepsilon')}{(\varepsilon+\varepsilon')^2}\,d\varepsilon'.$$

Independent placement gives a probability $e^{-M}$ of having none. An incompatible pair is cured when one of its two members leaves, so half of each exclusion is charged to each site. This is part of the assumption and is not proved here. It gives

$$g(\varepsilon)=g_0\exp\left[-\frac{\pi U^2}{2}\int_0^\infty\frac{g(\varepsilon')}{(\varepsilon+\varepsilon')^2}\,d\varepsilon'\right].$$

To find the behaviour at small $\varepsilon$, take the logarithm and differentiate. The derivative of $(\varepsilon+\varepsilon')^{-2}$ supplies a factor $-2$:

$$\frac{d\ln g}{d\varepsilon}=\pi U^2\int_0^\infty\frac{g(\varepsilon')}{(\varepsilon+\varepsilon')^3}\,d\varepsilon'.$$

Try $g=\alpha\varepsilon^\beta$. The left side is $\beta/\varepsilon$, while the right side scales as $\varepsilon^{\beta-2}$, so $\beta=1$. With $s=\varepsilon+\varepsilon'$ the integral becomes

$$\int_\varepsilon^\infty\frac{s-\varepsilon}{s^3}\,ds=\frac1\varepsilon-\frac{\varepsilon}{2\varepsilon^2}=\frac1{2\varepsilon}.$$

Equating the two sides, $1/\varepsilon=\pi U^2\alpha/(2\varepsilon)$, and therefore

$$g(\varepsilon)\simeq\frac{2}{\pi U^2}\,|\varepsilon|.$$

The linear form fails at high energy, but that part of the integral stays finite as $\varepsilon\to0$ while the retained part grows as $1/\varepsilon$. A numerical solution of the full mean-field equation, with the band cut at $W/2$, gave $U^2g/\varepsilon=0.6365$ at $\varepsilon=10^{-11}U$, against $2/\pi=0.6366$.

The line reaches $g_0=1/W$ at

$$\varepsilon_c=\frac{\pi U^2}{2W}=\frac{\pi\times24.0^2}{200}=9.05\ \text{meV}.$$

This is a scale and not an edge. At 8–10 meV the relaxed $L=32$ samples have 5.9 levels per eV per site, still well below 10.

## Second failure: a common zero fills the gap

The next naive step is to pool the levels of many samples in one histogram about $\varepsilon=0$. Symmetry seems to justify this. Under $n_i\to1-n_i$ and $\phi_i\to-\phi_i$, $H$ changes by a constant and every $\varepsilon_i$ changes sign. The disorder and the relaxation rule treat both cases alike, so the averaged histogram is symmetric about zero.

A single sample is not. Adding a constant $c$ to all $\phi_i$ leaves every transfer cost unchanged and moves $\mu$ by $c$. The sample mean of $\phi_i$ has standard deviation $W/(\sqrt{12}\,L)$, which is 0.9 meV at $L=32$. This sets a scale for the scatter of $\mu$; the measured value, 1.8 meV, includes other fluctuations.

Within each sample, by contrast, the gap is hard. The largest separation on the torus is $L/2$ spacings in both directions, so $r_{\max}=La/\sqrt2$. The stability condition then gives

$$\varepsilon_{\text{lowest empty}}-\varepsilon_{\text{highest filled}}>\frac{\sqrt2\,U}{L}.$$

This bound belongs to the shortest-distance convention. With a full periodic (Ewald) sum, shifted to match $Ua/r$ at short range, it rises from 1.06 to 1.71 meV at $L=32$.

The three sizes below have equal total numbers of sites. Energies are in meV. The last column is the density per eV per site within 1 meV of the common zero, with its standard error.

| $L$ | gap bound | smallest gap | mean gap | scatter of $\mu$ | density at zero |
|---|---|---|---|---|---|
| 8 | 4.24 | 4.32 | 11.4 | 6.1 | 2.8 ± 0.2 |
| 16 | 2.12 | 2.54 | 5.8 | 3.3 | 1.6 ± 0.1 |
| 32 | 1.06 | 1.42 | 2.8 | 1.8 | 1.0 ± 0.1 |

The rounding comes from combining samples with different $\mu$. At $L=32$, no level lies within half the gap bound of its own $\mu$. In a window of the same width about the common zero, the same states give 1.1 levels per eV per site.

The size dependence of the gap is consistent with a linear density. The expected number of levels within $w$ of $\mu$, on both sides, is

$$2N\int_0^w\alpha\varepsilon\,d\varepsilon=N\alpha w^2.$$

Setting this to one gives $w=1/(L\sqrt\alpha)=\sqrt{\pi/2}\,U/L$, or a gap $2w$ of about 1.9 meV at $L=32$. The measured mean is 2.8 meV, so the estimate gives the order of magnitude. Part of the gap is a matter of convention: subtracting a constant $C$ from every $V_{ij}$ raises filled levels by $C/2$ and lowers empty ones by $C/2$, which narrows the gap by $C$ and leaves every $\Delta_{ij}$ unchanged. The excess of the mean gap over the bound is free of this shift. It is 7.1, 3.7 and 1.7 meV for the three sizes and also falls roughly as $1/L$. A flat density would give $2Nw/W=1$ and a gap falling as $L^{-2}$. The fitted law over the three sizes is $L^{-1.01}$, and for the scatter of $\mu$ it is $L^{-0.89}$.

The density at the common zero falls by a factor of $2.9\pm0.4$ when $L$ grows fourfold, and by 2.7 in a window of half the gap bound. The uncertainty comes mostly from the 60 samples at $L=32$. A $1/L$ law would make four times the density at $L=32$ equal to that at $L=8$. The difference is $1.1\pm0.5$ per eV per site, little more than two standard errors, so these data do not firmly establish a departure from that law.

## Third failure: alignment has its own bias

Measuring each sample from its own $\mu$ removes the scatter, but it does not yield the infinite-lattice density. It places a filled and an empty level symmetrically about zero in every sample, at half the gap. If both fall in one bin of $|\varepsilon-\mu|$ that is 2 meV wide, they contribute $2/(N\times4\ \text{meV})$ after averaging over the two signs. This is 2.0 per eV at $L=16$, where the mean half-gap of 2.9 meV lies in the 2–4 meV bin. That bin holds 2.7 per eV, more than the 2.3 found at $L=32$. The edge levels probably cause this excess, though they were not histogrammed separately.

The two histograms therefore err differently, and comparing them shows where size matters. For $L=32$, in levels per eV per site:

| distance from zero (meV) | from $\mu$ | from common zero | mean field |
|---|---|---|---|
| 0–2 | 0.83 | 1.12 | 1.40 |
| 2–4 | 2.28 | 2.30 | 3.50 |
| 4–6 | 3.64 | 3.41 | 4.82 |
| 6–8 | 5.00 | 4.90 | 5.72 |
| 8–10 | 5.90 | 6.12 | 6.38 |

Above 2 meV the two choices differ by less than 10%. Below it the value from the common zero is the larger one, by a third in these 60 samples. This bin is not converged to the digits shown: a separate set of 25 samples at $L=32$ gives $0.71\pm0.10$ from $\mu$. Between $L=16$ and $L=32$ the value from $\mu$ still rises from 0.31 to 0.83, while the value from the common zero falls from 1.79 to 1.12. Neither value below 2 meV should enter a transport calculation as a bulk density. Agreement between them is a necessary check, not a proof of convergence. A larger lattice moves the limit down roughly as $U/L$.

The mean-field column, evaluated at bin centres, lies above the simulation by 8% to 68% of the simulated value measured from $\mu$; the upper figure comes from the unconverged lowest bin and becomes about 100% for the separate set of 25 samples. The depletion and its scale are thus reproduced, but these data do not establish the linear law or its coefficient for the relaxed states. The mean-field solution is itself not linear in this range. It lies 27% above the line $2|\varepsilon|/(\pi U^2)$ at 1 meV, crosses it between 3 and 5 meV as it bends towards $g_0$, and at lower energies approaches it by a slowly damped oscillation in $\ln\varepsilon$: 6% above at 0.1 meV, 6% below at 0.01 meV, and still about 1% above at $10^{-4}$ meV. With the band cut at $W/2$ it also holds only 0.78 levels per site, because the levels removed near $\mu$ are not put back elsewhere.

## A nearby electrode

A metal plane at distance $d$ from the sheet adds an image of opposite sign at distance $2d$ from each charge:

$$V(r)=Ua\left[\frac1r-\frac1{\sqrt{r^2+4d^2}}\right]\simeq\frac{2Uad^2}{r^3}\qquad(r\gg2d).$$

The last form uses $(1+4d^2/r^2)^{-1/2}\simeq1-2d^2/r^2$. A charge's energy in its own image is proportional to $(n_i-\frac12)^2=\frac14$ and is therefore constant.

The excluded area $\pi r^2$ now grows only as $(\varepsilon+\varepsilon')^{-2/3}$ at low energy. With a constant density, its integral over $\varepsilon'$ stays finite at the lower end as $\varepsilon\to0$. For the bare $1/r$ interaction the corresponding integral of $(\varepsilon+\varepsilon')^{-2}$ diverges. Within the mean-field argument, the density must vanish at $\mu$ in the bare case and may stay finite in the screened one.

With $d=4$ nm, at fixed $L=32$ and within 2.4 meV of $\mu$, the density was 3.2 per eV per site (16 samples, uncertain by about 0.2), against 1.0 without the electrode. It remains below 10 because the short-range repulsion still acts.

## Beside a real oxide

The parameters are rough values for amorphous TiO₂, used in resistive memory. Trap spacing and disorder width depend strongly on preparation, and real traps do not form a lattice. In a film thicker than a few spacings they fill a volume; the excluded volume then scales as $(\varepsilon+\varepsilon')^{-3}$ and the same argument gives $g\propto\varepsilon^2$, so the densities above hold for a sheet only. A memory cell also has electrodes close to the traps, which screen the interaction below an energy of about $Ua/2d$. Since $\varepsilon_c\propto1/(\kappa^2a^2W)$, doubling the spacing alone reduces the gap scale fourfold.

Temperature is the assumption that a working device breaks most plainly. The gap scale of 9 meV corresponds to 105 K, whereas the thermal energy is 26 meV at 300 K. The zero-temperature gap should not be used there. At 4 K the thermal energy is 0.34 meV, below the energies resolved here.

The field must be small as well. A read field of 0.1 MV/cm drops 20 meV over one spacing, more than the gap scale, so the relaxed state describes conduction at much lower fields.

For a trap state of rough radius 0.3 nm, a second electron costs about $Ua/(0.3\text{ nm})=24.0\times2/0.3=160$ meV. Interaction broadens the relaxed band, whose lowest levels lie about 90 meV below $\mu$; moving an electron onto such a site still costs about 60 meV, which supports single occupancy. A rough estimate of tunnelling between neighbours multiplies the 160 meV by the decay of the state over one spacing, $e^{-2/0.3}$, which gives 0.2 meV, far below the disorder width.

The largest neglected energy is lattice polarization around a trapped electron, about $\frac12\times160\times(30/6-1)=320$ meV for a rough optical permittivity of 6. This is the electrostatic energy of a charge of radius 0.3 nm at the optical permittivity minus that at the static one. If it is equal at all traps, it cancels from $\Delta_{ij}$ once the lattice has relaxed, though it still hinders the hop itself. A 10% variation between traps is 32 meV. If independent of $\phi_i$, it combines with the disorder in quadrature: the equivalent width $W$ becomes 105 meV if 32 meV is a full width and about 150 meV if it is a standard deviation.

A depleted density is therefore the better description of the levels of this sheet when it is cold, weakly biased and far from metal, at energies where the two histograms agree. Three limits remain. A hop from a filled to an empty site costs $\varepsilon_j-\varepsilon_i-V_{ij}$, and these costs have no gap, so the depleted density cannot simply replace the flat one in a hopping formula. A rough single-electron percolation estimate at 4 K with decay length 0.3 nm, on five $L=32$ samples, gives a resistance exponent of about 69 for the relaxed states, about 79 for the same levels placed at random without $-V_{ij}$, and about 59 for the flat density. A rough variable-range estimate puts the typical hop energy at 4 K near 10 meV, as large as the gap scale, so the whole depleted profile matters and not only its centre. A classical polaron barrier of order half the polarization energy, 160 meV, is several hundred times the thermal energy at 4 K, so the density of levels alone does not fix the hopping rate in such an oxide. The numerical output below gives the full set of densities for all three sizes.

## Values computed for the example and the checks

```
permittivity 30, spacing 2.0 nm, W 100 meV
U at one spacing: 24.00 meV; bare density 1/W: 10.0 /eV
largest transfer-cost error: 2.6e-13 meV
L=8: samples 960, mean moves 30.8
  smallest transfer cost 3.08e-04 meV
  gap bound 4.243, smallest 4.320 meV
  mean gap 11.383, mu scatter 6.061 meV
  common-zero density, |e|<1 meV: 2.832 +- 0.158 /eV
  same, |e|<half gap bound: 2.908 /eV
L=16: samples 240, mean moves 129.0
  smallest transfer cost 5.22e-04 meV
  gap bound 2.121, smallest 2.544 meV
  mean gap 5.804, mu scatter 3.268 meV
  common-zero density, |e|<1 meV: 1.595 +- 0.144 /eV
  same, |e|<half gap bound: 1.588 /eV
L=32: samples 60, mean moves 525.0
  smallest transfer cost 7.47e-04 meV
  gap bound 1.061, smallest 1.422 meV
  mean gap 2.809, mu scatter 1.775 meV
  common-zero density, |e|<1 meV: 0.993 +- 0.118 /eV
  same, |e|<half gap bound: 1.090 /eV
gap falls as L^-1.01, mu scatter as L^-0.89
filled-empty pairs within 3 meV of mu, L=32:
  distance bound 8.00 nm, closest 8.94 nm
density per site in 1/eV, energy from mu: L=8, 16, 32, closure
  0-2 meV:  0.000  0.305  0.834  1.398
  2-4 meV:  1.367  2.722  2.279  3.496
  4-6 meV:  4.610  3.841  3.642  4.817
  6-8 meV:  5.924  4.675  5.001  5.723
  8-10 meV:  6.787  5.880  5.904  6.385
  10-12 meV:  7.161  6.917  7.133  6.889
density per site in 1/eV, energy from common zero: L=8, 16, 32
  0-2 meV:  2.909  1.790  1.119
  2-4 meV:  2.950  2.409  2.303
  4-6 meV:  3.992  3.324  3.406
  6-8 meV:  4.561  4.769  4.895
  8-10 meV:  5.501  5.404  6.124
  10-12 meV:  6.059  6.783  6.970
closure slope times U^2: 0.63652; 2/pi: 0.63662
12 starts, one disorder, L=16: 4 distinct final energies
  highest minus lowest total energy: 3.413 meV
electrode at 4 nm, L=32, |e-mu|<2.4 meV:
  screened 3.179, unscreened 0.963 /eV
gap half-width estimate 9.05 meV = 105 K
thermal energy: 300 K 25.85 meV, 4 K 0.345 meV
read field 0.1 MV/cm: 20.0 meV per spacing
field with drop U per spacing: 0.120 MV/cm
rough state radius 0.3 nm, optical kappa 6
double occupancy 160 meV, tunnelling 0.204 meV
lattice polarization energy 320 meV
```
